\section*{Can migrating vacancies mimic ferroelectric switching in an oxide contact?}

\section*{Question}

I sweep the voltage on a metal contact to an n-type oxide and get a current loop. The two branches meet at zero voltage, and away from zero the current depends on the sweep direction. It is tempting to say that a ferroelectric polarization switches and changes the Schottky barrier. A colleague says that oxygen vacancies drifting near the metal would do the same. Can that be shown with an explicit model that contains no ferroelectricity? If so, does changing the sweep rate tell the two apart?

\section*{Answer}

Yes, it can be shown, and one consistent counterexample is enough to break the inference from loop to ferroelectric. Below, the oxide is a linear dielectric and the only slow variable is the fraction of charged vacancies near the metal. Sweep rate helps, but less than one might hope: the loop of this model closes for very slow sweeps, yet ``very slow'' may lie beyond the time available.

\subsection*{Electrostatics of the contact}

I use atomic units in the algebra, with $T$ the thermal energy. The metal is at $x=0$, the oxide fills $x>0$, and $V>0$ is forward bias. The oxide has static permittivity $\varepsilon$ and donor density $N$. There are $S$ mobile vacancies per area, each of charge $z$. A fraction $f$ sits in a plane at depth $a$; the rest sits in a reservoir beyond the depletion edge, where electrons compensate its charge. The reservoir is assumed wide enough that this hardly changes the electron density there, so its energy stays fixed as $f$ changes. This needs a width well above $zS/N$. Charge is averaged over the plane of the contact.

Let $y(x)$ be the conduction-band energy above its value in the neutral bulk. An electron has charge $-1$, so Poisson's equation reads
\begin{equation}
y''=\frac{4\pi}{\varepsilon}\left[N\left(1-e^{-y/T}\right)+zSf\,\delta(x-a)\right],
\end{equation}
with $y(0)=V_{\rm bi}-V$ and $y\to0$ in the bulk. The exponential is the nondegenerate electron density. For $x>a$, multiply by $y'$ and integrate from the bulk:
\begin{equation}
\frac{(y')^2}{2}=\frac{4\pi N}{\varepsilon}\left(y-T+Te^{-y/T}\right).
\end{equation}
Write $\Phi=y(a)$ and assume $e^{-\Phi/T}\ll1$. If the field magnitude just beyond the plane is written as $(4\pi N/\varepsilon)(W-a)$, which defines the depletion width $W$, then
\begin{equation}
\Phi=\frac{2\pi N}{\varepsilon}(W-a)^2+T .
\label{phi}
\end{equation}
Crossing the plane toward the metal adds $4\pi zSf/\varepsilon$ to the field. Between metal and plane the field magnitude is therefore $(4\pi/\varepsilon)[N(W-x)+zSf]$. Its integral from $0$ to $a$ gives
\begin{equation}
y(0)-\Phi=\frac{4\pi}{\varepsilon}\left[N\left(Wa-\frac{a^2}{2}\right)+zSfa\right].
\end{equation}
Add Eq.~(\ref{phi}); the terms in $Wa$ and $a^2$ cancel. With $\psi=V_{\rm bi}-V-T$,
\begin{equation}
W^2=\frac{\varepsilon\psi}{2\pi N}-\frac{2zSfa}{N},\qquad
F=\frac{4\pi}{\varepsilon}(NW+zSf),
\label{wf}
\end{equation}
where $F$ is the field magnitude at the metal. At fixed $V$ the first relation gives $\partial W/\partial f=-zSa/(NW)$, so
\begin{equation}
\frac{\partial F}{\partial f}=\frac{4\pi zS}{\varepsilon}\left(1-\frac aW\right)>0 .
\end{equation}
Vacancies arriving near the metal shorten the depletion layer but raise the contact field.

\subsection*{From field to current}

An electron at distance $x$ from the metal has image energy $-1/(4\varepsilon_\infty x)$, with $\varepsilon_\infty$ the electronic permittivity. Close to the metal the band adds $-Fx$. The sum is largest where $1/(4\varepsilon_\infty x^2)=F$, that is, at $x_m=1/(2\sqrt{\varepsilon_\infty F})$. Both terms then equal $-\tfrac12\sqrt{F/\varepsilon_\infty}$, so the barrier $\phi_B$ is lowered by
\begin{equation}
\delta=\sqrt{F/\varepsilon_\infty}.
\end{equation}
This requires $x_m<a$ and a nearly constant field over $x_m$.

For thermionic emission, let $m_\parallel$ be the mass for both in-plane directions and $m_\perp$ the mass along the normal. The one-way flux over the barrier has the prefactor
\begin{equation}
\frac{2}{(2\pi)^3}\,(2\pi m_\parallel T)\int_0^\infty\frac{k}{m_\perp}e^{-k^2/(2m_\perp T)}dk
=\frac{m_\parallel T^2}{2\pi^2}\equiv A^*T^2 ,
\end{equation}
because the remaining integral equals $T$. Subtracting the opposite flux gives
\begin{equation}
J=A^*T^2e^{-(\phi_B-\delta)/T}\left(e^{V/T}-1\right).
\end{equation}
At $V=0$ this conduction current vanishes for every $f$. Branches that meet at the origin thus carry no information about whether the memory is ionic or ferroelectric. The displacement current of the sweep is left out; it does not vanish at $V=0$, but it is negligible at the 60 s period used below and grows as the sweep gets faster.

\subsection*{Why the vacancies lag}

The electrostatic energy of a positive vacancy is lower by $z\Phi$ at the near plane than in the neutral bulk. Let $\Delta$ be its free energy there without band bending, measured from the reservoir and including the different numbers of sites. The free-energy difference is $u=\Delta-z\Phi$. I place the rate-limiting saddle in the neutral region, at height $E_a$ above the reservoir. The entry rate $k_0=\nu e^{-E_a/T}$, with $\nu$ the attempt rate, then does not depend on voltage, and detailed balance fixes the exit rate as $k_0e^{u/T}$:
\begin{equation}
\frac{df}{dt}=k_0R(f,V),\qquad R=(1-f)-fe^{u/T}.
\label{rate}
\end{equation}
Differentiating Eq.~(\ref{phi}) and using $\partial W/\partial f$ from above,
\begin{equation}
\frac{\partial u}{\partial f}=-z\frac{4\pi N}{\varepsilon}(W-a)\frac{\partial W}{\partial f}
=\frac{4\pi z^2S}{\varepsilon}a\left(1-\frac aW\right)>0 .
\end{equation}
This is mean-field repulsion: each arrival makes the next one less favourable. Hence
\begin{equation}
\frac{\partial R}{\partial f}=-1-e^{u/T}\left(1+\frac fT\frac{\partial u}{\partial f}\right)<-1 .
\label{slope}
\end{equation}
Since $R(0,V)=1$ and $R(1,V)<0$, there is one equilibrium at each voltage. Moreover, if two histories have $f_2>f_1$ and then see the same $V(t)$, Eq.~(\ref{slope}) gives
\begin{equation}
\frac{d}{dt}(f_2-f_1)\le-k_0(f_2-f_1),
\end{equation}
so their difference decays at least as fast as $e^{-k_0t}$. The map from one sweep period to the next is a contraction, and a periodic sweep has one periodic response. The model remembers, but for a finite time.

The proof uses $W>a$ and repulsion. Vacancies that attract one another, or form filaments, can have several stable arrangements and fall outside the argument.

\subsection*{Slow and fast sweeps}

Take a triangular sweep between $\pm V_m$ with period $P$, so that $|dV/dt|=r=4V_m/P$.

For a slow sweep write $f=f_{\rm eq}(V)+\eta$ and $\lambda=-k_0\,\partial R/\partial f$. To leading order $\pm r f_{\rm eq}'=-\lambda\eta$, with the upper sign on the upward sweep. To find the sign of $f_{\rm eq}'$, use $\partial W/\partial V=-\varepsilon/(4\pi NW)$. It gives $\partial u/\partial V=z(1-a/W)>0$: forward bias drives vacancies away, so $f_{\rm eq}'<0$. Therefore
\begin{equation}
f_{\rm up}-f_{\rm down}=\frac{2r|f_{\rm eq}'|}{\lambda},
\end{equation}
which vanishes in proportion to $1/P$.

For a fast sweep $f$ barely moves from a constant $f^*$, fixed by $\int_{-V_m}^{V_m}R(f^*,V)\,dV=0$. Starting from the negative turning point, the upward branch gains $(k_0/r)\int_{-V_m}^{V}R\,dV'$. The complete upward leg gains nothing, so the downward branch at the same $V$ differs from the starting value by minus this amount. Thus
\begin{equation}
f_{\rm up}-f_{\rm down}=\frac{2k_0}{r}\int_{-V_m}^{V}R(f^*,V')\,dV' .
\end{equation}
Because $R$ falls with $V$ and its full integral is zero, the partial integral is positive. This difference vanishes in proportion to $P$. The loop in $f$, and with it the loop in the conduction current, is open at intermediate periods and closes on both sides. The closing on the fast side need not appear in a measured current. The displacement current changes sign with the sweep direction, and for the contact below it outweighs the difference in conduction current at $-0.2$ V for periods of about 1 s and shorter.

\subsection*{A worked contact}

The parameters are in the regime of platinum on anatase TiO$_2$ with its $c$ axis along the normal, at 300 K. I take $\varepsilon=25$, $\varepsilon_\infty=5.5$, $\phi_B=0.80$ eV, $m_\parallel=0.4$ and $m_\perp=4$ electron masses. The donor density is $3\times10^{18}$ cm$^{-3}$, which gives $V_{\rm bi}=0.751$ V. The chosen vacancy parameters are $S=5\times10^{12}$ cm$^{-2}$, $z=2$, $a=3$ nm, $\Delta=0.45$ eV, $E_a=0.85$ eV and $\nu=10^{13}$ s$^{-1}$. They give $k_0=0.0526$ s$^{-1}$, a memory time $1/k_0$ of 19 s.

The sweep is $\pm0.4$ V with $P=60$ s. At $+0.2$ V in the periodic state, $f=0.944$ going up and $0.472$ going down. To insert numbers, replace the atomic unit of energy times length by 1.44 eV nm. For the upward branch $\psi=0.751-0.200-0.026=0.525$ V, and Eq.~(\ref{wf}) gives
\begin{align}
W&=\sqrt{484-189}\ {\rm nm}=17.2\ {\rm nm},\\
F&=(0.0373+0.0683)\ {\rm V/nm}=1.06\ {\rm MV/cm},\\
\delta&=\sqrt{1.44\times0.1056/5.5}\ {\rm eV}=0.166\ {\rm eV}.
\end{align}
The downward branch has $W=19.7$ nm, $F=0.77$ MV/cm and $\delta=0.142$ eV. The barrier differs by 24 meV, and the current ratio is
\begin{equation}
\frac{J_{\rm up}}{J_{\rm down}}=e^{0.0243/0.02585}=2.6,
\end{equation}
with $J_{\rm up}=0.22$ and $J_{\rm down}=0.087$ A/cm$^2$. At $-0.2$ V the currents are $-1.53\times10^{-4}$ and $-1.20\times10^{-4}$ A/cm$^2$, a ratio of only 1.3. There the occupations, 0.89 and 0.76, are closer together.

The approximate electrostatics was compared with a numerical solution of the full Poisson equation for five states, with $V$ from $-0.4$ to $0.4$ V and $f$ from 0.2 to 1. The largest error in the barrier lowering was 1.5 meV, small beside the 24 meV difference.

Changing the period alone gives the following, with the area defined as $\int(f_{\rm up}-f_{\rm down})\,dV$ and the current ratio read at $+0.2$ V:
\begin{center}
\begin{tabular}{rcc}
$P$ (s) & area (V) & ratio\\
0.1 & 0.0011 & 1.005\\
1 & 0.011 & 1.05\\
10 & 0.100 & 1.56\\
60 & 0.190 & 2.56\\
600 & 0.018 & 1.20\\
6000 & 0.0017 & 1.02
\end{tabular}
\end{center}
Of the periods scanned, 60 s gives the widest loop. The ends of the table show the two scaling laws: the area rises tenfold from 0.1 to 1 s and falls about elevenfold from 600 to 6000 s.

\subsection*{What a double well does instead}

For contrast, take an ideal polarization $p$ in a double well, without thermal activation, in scaled units:
\begin{equation}
\frac{dp}{dt}=E+p-p^3 .
\end{equation}
In the slow limit $p$ follows a stable branch of $E=p^3-p$ until the branch ends. The lower branch ends at $p=-1/\sqrt3$, $E_c=2/(3\sqrt3)$, and $p$ jumps to $2/\sqrt3$. The loop area is $|\oint E\,dp|$. The jump contributes $E_c\sqrt3=2/3$. The return along the upper branch contributes
\begin{equation}
\int_{2/\sqrt3}^{1/\sqrt3}(p^3-p)\,dp=-\frac5{36}+\frac29=\frac1{12}.
\end{equation}
Parts of the branches beyond $\pm E_c$ are traced both ways and cancel. By symmetry the total is $2(2/3+1/12)=3/2$, not zero. Integrating the equation for $E$ swept between $\pm1$ with a scaled period of $10^5$ gives 1.508.

So, if the sweep goes beyond $\pm E_c$, a loop that closes on slowing down rules out this ideal double well. In a smaller sweep the polarization can stay in one well, and its loop then closes too. A loop that survives an arbitrarily slow sweep rules out my vacancy model. Neither result settles every real case. Thermally activated domain motion can make a ferroelectric loop rate dependent, and vacancies may simply be slower than the experiment. Equation~(\ref{rate}) depends on time through $k_0t$, so at fixed temperature raising $E_a$ by $T\ln10=0.06$ eV stretches every period in the table tenfold. A memory time of ten years needs $E_a\approx1.28$ eV with the same $\nu$. Long retention is therefore no proof of ferroelectricity either.

\subsection*{The apparent polarization}

If the difference in electrode charge between the two branches were read as switched polarization, the apparent polarization change would be $\varepsilon\Delta F/(4\pi)$. Here it is 0.63 $\mu$C/cm$^2$. The near plane gains 0.755 $\mu$C/cm$^2$ of vacancy charge, while the narrower depletion layer loses 0.123 $\mu$C/cm$^2$ of donor charge, which leaves 0.632 $\mu$C/cm$^2$. No spontaneous polarization has switched; the dielectric only responds linearly to the changed field. For scale, strong perovskite ferroelectrics have remanent polarizations of roughly tens of $\mu$C/cm$^2$.

A charge measurement can help, but leakage must be kept out of it. At $+0.2$ V on the upward branch, the leakage current delivers 0.63 $\mu$C/cm$^2$ in about 3 $\mu$s. The stronger case for ferroelectricity combines reversible switching charge, separated from leakage and ionic charge, with independent evidence that the polar structure itself reverses.

\subsection*{How close is this to a real contact?}

Unstrained bulk anatase has inversion symmetry and hence no spontaneous polarization, which makes it a suitable setting for the counterexample. The permittivities, masses and barrier are rough typical values; real barriers depend strongly on surface preparation. The vacancy plane and its energies are model choices. In particular, $E_a$ is an effective parameter, chosen to put the memory time within reach of a sweep; it is not derived from a hopping path. If vacancies must be released from traps and then diffuse through a neutral region, repeated recapture can lengthen the memory time by orders of magnitude. The fixed reservoir energy needs a width well above $zS/N=33$ nm. At ten times that width, diffusion across the reservoir with 0.3 nm hops over a 0.55 eV barrier takes about 100 s, longer than $1/k_0$. The single rate $k_0$ is therefore a lumped description of the exchange, and the periods in the table belong to that description.

At 300 K, tunnelling and the supply of electrons to the barrier both correct the current noticeably. At the occupations found above, a semiclassical tunnelling estimate multiplies the upward and downward currents by 1.7 and 1.5, raising their ratio from 2.6 to about 2.9. It omits the reflection of electrons that pass above the barrier, which would lower these factors. With a normal mass of 0.4 instead of 4 in the tunnelling estimate alone, and the band bending and occupations unchanged, the factors would be 16 and 5.8 and the ratio about 6.8; the thermionic law would then be inadequate. For the supply, take a rough mobility of 5 cm$^2$/Vs. If the supply velocity is simply mobility times contact field, the currents are multiplied by 0.80 and 0.74; allowing for the rounded top of the image-force barrier lowers these factors to about 0.64 and 0.57. With an isotropic permittivity of 25, random vacancy positions spread the upward-branch barrier by about 17 meV, which for a Gaussian spread raises the mean current by a factor of 1.2. The larger in-plane permittivity of anatase, roughly 45, reduces this to about 13 meV and 1.1. Electron degeneracy shifts the bulk Fermi level by 1.4 meV. The voltage $V$ is the drop across the barrier alone. Near $+0.4$ V the current reaches about 80 A/cm$^2$, and the resistivity at this mobility is about 0.4 $\Omega$ cm. The series drop is then about 3 mV in a film 1 $\mu$m thick, but in a crystal 0.5 mm thick series resistance would limit the current. The largest field, 1.35 MV/cm, is below a rough breakdown field of 3 MV/cm, though not by a wide margin.

Temperature matters more. At 350 K the same $E_a$ gives a memory time of 0.17 s instead of 19 s, so the period at which the loop is widest should shorten strongly. Oxygen exchange with the electrode or filament formation would break the model's fixed vacancy number or its lateral uniformity, and these estimates do not cover them. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature 300 K; kT 0.02585 eV
Permittivity: static 25.0, electronic 5.5
Masses: in-plane 0.4, normal 4.0 m_e
Bare barrier 0.80 eV; built-in bending 0.751 V
Donor density 3.00e+18 cm^-3
Vacancy density 5.00e+12 cm^-2; charge +2
Near-plane depth 3.0 nm; reservoir depth 40 nm
Site free energy 0.45 eV; rate barrier 0.85 eV
Attempt rate 1.0e+13 s^-1; entry rate 0.0526 s^-1
Memory time 19.03 s; half-life at 0 V 13.19 s
Richardson constant 48.07 A cm^-2 K^-2
Sweep +/-0.4 V; main period 60 s
At +0.2 V, up: near fraction 0.9437
  width 17.17 nm; field 1.056 MV/cm
  lowering 0.1663 eV; top 0.787 nm
  effective barrier 0.6337 eV
  current 2.2363e-01 A/cm^2
At +0.2 V, down: near fraction 0.4723
  width 19.73 nm; field 0.770 MV/cm
  lowering 0.1420 eV; top 0.922 nm
  effective barrier 0.6580 eV
  current 8.7480e-02 A/cm^2
Current ratio up/down at +0.2 V: 2.556
At -0.2 V: fractions up 0.8910, down 0.7601
  currents -1.530e-04, -1.200e-04 A/cm^2
Apparent polarization change 0.632 uC/cm^2
Period 0.1 s: area 1.139e-03 V; ratio 1.0050
Period 1 s: area 1.137e-02 V; ratio 1.0507
Period 10 s: area 9.951e-02 V; ratio 1.5552
Period 60 s: area 1.895e-01 V; ratio 2.5563
Period 600 s: area 1.841e-02 V; ratio 1.1959
Period 6000 s: area 1.687e-03 V; ratio 1.0192
Period 60000 s: area 1.685e-04 V; ratio 1.0019
Slow area, 300000 s: ODE 3.3699e-05, law 3.3710e-05 V
Fast area, 0.01 s: ODE 1.1395e-04, law 1.1395e-04 V
Double-well slow-loop area 1.5077 (dimensionless)
Poisson check: field error 0.0003 %
Poisson check: barrier error 1.462 meV
Tunnelling factor, heavy mass: up 1.712, down 1.486
Tunnelling factor, light mass: up 15.5, down 5.82
Drift factor at 5 cm2/Vs: up 0.797, down 0.741
Degeneracy shift 1.37 meV
Random-vacancy barrier spread 16.76 meV
  mean-current factor 1.234
Largest field 1.352 MV/cm; rough breakdown 3.0 MV/cm
Vacancy transit 0.557 s; migration barrier 0.55 eV
Memory time at 350 K: 0.174 s
\end{verbatim}
